# Two equivalent methyl tops: how the tunnelling pattern and the spin weights respond

## Question

Isobutene, $(\mathrm{CH_3})_2\mathrm{C{=}CH_2}$, is modelled as a rigid planar frame with a twofold axis along the C=C bond, carrying two equivalent rigid threefold tops. Each torsion angle, $\alpha_1$ or $\alpha_2$, is measured from a potential minimum at which one C–H bond lies in the plane of the frame. Both angles increase in the right-handed sense about their own C–C bond, directed outward from the central carbon. The tops are coupled neither to each other nor to the overall rotation:

$$H=h_1+h_2,\qquad h_j=Fp_j^2+\frac{V_3}{2}\,(1-\cos 3\alpha_j),\qquad p_j=-i\frac{\partial}{\partial\alpha_j}. \tag{1}$$

Energies are wavenumbers, and a splitting quoted as a frequency has been multiplied by the speed of light. The assumed parameters are $F$ = 5.5 cm⁻¹ and $V_3$ = 750 cm⁻¹, so all energies below are those of the model. The nuclear spins are 1/2 for H, 1 for D, and zero for carbon and oxygen.

**A.** Find the pattern of the torsional ground level, the size of its splitting and the nuclear spin weights.

**B.** Predict the sign and size of the response to each of the following changes, first by reasoning and then by calculation. Each change starts afresh from the model of part A.

1. The barrier of both tops is raised by 10 %.
2. Both methyl groups are deuterated.
3. One methyl group is deuterated.
4. The $\mathrm{CH_2}$ group is replaced by $\mathrm{CD_2}$, or by an oxygen atom on the axis.
5. Both tops are excited to their first torsional state.
6. A kinetic coupling between the tops is switched on.

## Solution to part A

### The pattern

The one-top Hamiltonian commutes with a rotation of the top by $2\pi/3$. Its eigenfunctions can therefore be chosen to obey

$$\phi_{v\sigma}(\alpha+2\pi/3)=e^{2\pi i\sigma/3}\,\phi_{v\sigma}(\alpha),\qquad \sigma=0,\pm1,$$

where $v$ counts the torsional levels. The reflection $\alpha\to-\alpha$ leaves $h$ unchanged and reverses $\sigma$, so the two states $\sigma=\pm1$ (type E) have the same energy. Their distance from the state $\sigma=0$ (type A) is

$$\Delta_v=\varepsilon_v(1)-\varepsilon_v(0),\qquad \Delta\equiv\Delta_0 .$$

For two uncoupled tops the eigenfunctions are products and the energies add. Each top with $\sigma\neq0$ adds $\Delta$ to the energy of the ground level.

The molecular symmetry group $G_{36}$ is generated by four operations:

- the cyclic permutation of the three protons of top 1;
- the same permutation for top 2;
- the permutation $X$ that exchanges the two methyl groups and the two $\mathrm{CH_2}$ protons, which swaps $\alpha_1$ and $\alpha_2$ and turns the frame by $\pi$ about its twofold axis;
- the permutation-inversion that corresponds to reflection in the plane of the frame, which reverses both angles.

$X$ swaps $\sigma_1$ and $\sigma_2$, and the reflection reverses both. These two operations sort the nine products into four sets, which are named as follows.

| Species | $(\sigma_1,\sigma_2)$ | Number of sublevels | Energy above AA |
|---|---|---|---|
| AA | $(0,0)$ | 1 | $0$ |
| EE | $(\pm1,0)$, $(0,\pm1)$ | 4 | $\Delta$ |
| AE | $(1,1)$, $(-1,-1)$ | 2 | $2\Delta$ |
| EA | $(1,-1)$, $(-1,1)$ | 2 | $2\Delta$ |

The four species occupy three equally spaced energies. No operation of the group turns AE into EA: their coincidence follows from the additivity of (1).

### The size of the splitting

With $x=3\alpha/2$ the one-top Hamiltonian takes the Mathieu form

$$h=\frac{9F}{4}\left(-\frac{d^2}{dx^2}+s\sin^2x\right),\qquad s=\frac{4V_3}{9F}.$$

For large $s$ and fixed $v$, the standard asymptotic result for the bands of Mathieu's equation is, to leading order,

$$\varepsilon_v(\sigma)=\bar\varepsilon_v-(-1)^v\,\frac{W_v}{2}\cos\frac{2\pi\sigma}{3},\qquad W_v=\frac{36F}{\sqrt\pi}\,\frac{(8\sqrt s)^v}{v!}\,s^{3/4}e^{-2\sqrt s}. \tag{2}$$

Here $\bar\varepsilon_v$ is the centre of the band and $W_v$ its width. The exponent $2\sqrt s$ is the barrier integral $\int_0^{2\pi/3}\sqrt{V(\alpha)/F}\,d\alpha$, with $V(\alpha)$ the potential in (1). The cosine falls from $1$ to $-1/2$ between $\sigma=0$ and $\sigma=1$, so $\Delta_v=(-1)^v\,3W_v/4$. For the ground level,

$$\Delta\simeq\frac{27F}{\sqrt\pi}\,s^{3/4}e^{-2\sqrt s}. \tag{3}$$

Equations (2) and (3) serve for the reasoning. For the calculation, $h$ is diagonalised in the basis $e^{im\alpha}/\sqrt{2\pi}$, with $m=3k+\sigma$ and integer $k$ from $-12$ to $12$. Its nonzero elements are

$$\langle m|h|m\rangle=Fm^2+\frac{V_3}{2},\qquad \langle m\pm3|h|m\rangle=-\frac{V_3}{4}. \tag{4}$$

The model has $s$ = 60.6 and $\sqrt s$ = 7.78. Equation (3) gives 9.44 MHz. Diagonalisation gives $\Delta$ = 2.96 × 10⁻⁴ cm⁻¹, or 8.89 MHz.

### The spin weights

The weight of a species is the number of states that the Pauli principle allows when all its torsional sublevels are combined with one rotation–vibration function of the frame. This function is unchanged by the cyclic permutations and is multiplied by $\eta=\pm1$ under $X$. The sign $\eta$ defines the two rotational parity classes. For a totally symmetric vibrational state and a twofold axis that is the inertial $b$ axis, $\eta=(-1)^{K_a+K_c}$, where $K_a$ and $K_c$ are the asymmetric-rotor labels.

**One top.** Let each of the three nuclei have $n=2I+1$ spin states. Of the $n^3$ product states, $n$ have three equal projections and are unchanged by the cyclic permutation. The rest fall into cycles of three, and each cycle supplies one state for each value of $\sigma$. The numbers of spin states with $\sigma=0$ and with each of $\sigma=\pm1$ are therefore

$$a=\frac{n^3+2n}{3},\qquad e=\frac{n^3-n}{3}.$$

For $\mathrm{CH_3}$ these are $a=4$ and $e=2$. A cyclic permutation of three nuclei is even, so the total wavefunction must be unchanged by it. A torsional state $\sigma$ thus combines with the spin states $-\sigma$.

**The exchange.** Let each of the two exchanged frame nuclei have $n_f$ spin states. The pair has $n_f^2$ states, and the trace of the exchange over them is $n_f$. Under $X$ the total wavefunction must be multiplied by

$$\kappa=(-1)^{\text{number of exchanged pairs of fermions}} .$$

There are two cases.

- If $\sigma_1\neq\sigma_2$, $X$ connects $(\sigma_1,\sigma_2)$ with $(\sigma_2,\sigma_1)$. Each spin state then gives one allowed combination of the two, whatever the sign $\eta$. EE contains two such pairs, with $ae\,n_f^2$ spin states each. EA contains one, with $e^2n_f^2$ spin states.
- If $\sigma_1=\sigma_2$, the torsional function is symmetric under $X$, and the spin function must have the eigenvalue $\kappa\eta$. With $g=a$ or $g=e$, the spin space has dimension $g^2n_f^2$ and the trace of $X$ on it is $g\,n_f$. It contains $(g^2n_f^2+\kappa\eta\,g\,n_f)/2$ states with the required eigenvalue. AA has one such sublevel and AE has two.

The weights are

$$w_{AA}=\tfrac12\left(a^2n_f^2+\kappa\eta\,a\,n_f\right),\qquad w_{EE}=2ae\,n_f^2,$$

$$w_{AE}=e^2n_f^2+\kappa\eta\,e\,n_f,\qquad w_{EA}=e^2n_f^2. \tag{5}$$

In isobutene $X$ exchanges four pairs of protons, three in the tops and one in the frame. Hence $\kappa=+1$ and $n_f=2$.

| Class | AA | EE | AE | EA |
|---|---|---|---|---|
| $\eta=+1$ | 36 | 64 | 20 | 16 |
| $\eta=-1$ | 28 | 64 | 12 | 16 |

The two rows together add up to $2^8$, the number of spin states of eight protons.

### The triplet

Consider a transition of the frame that leaves both tops in $v=0$, with one-top splittings $\Delta''$ in the lower state and $\Delta'$ in the upper state. The dipole operator is unchanged by permutations of identical nuclei and is taken to act on the frame alone, so $\sigma_1$, $\sigma_2$ and $\eta$ are conserved. The components lie at

$$\nu_{AA}=\nu_0,\qquad \nu_{EE}=\nu_0+\delta,\qquad \nu_{AE}=\nu_{EA}=\nu_0+2\delta,\qquad \delta=\Delta'-\Delta''. \tag{6}$$

For $\delta\neq0$ this is an equally spaced triplet. The line strength and the population per state are assumed equal for all components, so the intensities are in the ratio $w_{AA}:w_{EE}:(w_{AE}+w_{EA})$. Since $a=2e$ for $\mathrm{CH_3}$, equation (5) gives $w_{AE}+w_{EA}=w_{AA}$, and the two outer lines are equally strong. The ratios are 36 : 64 : 36 for $\eta=+1$ and 28 : 64 : 28 for $\eta=-1$.

## Solution to part B

### 1. A higher barrier

**Reasoning.** The tops remain equivalent and uncoupled, so the pattern $0,\Delta,2\Delta$ is kept. The weights (5) do not contain the barrier and are kept too. What changes is the scale. From (3),

$$\frac{\partial\ln\Delta}{\partial\ln V_3}=\frac34-\sqrt s,$$

which is −7.03 here. The exponential outweighs the prefactor, and the splitting falls. For a barrier multiplied by $\lambda$,

$$\frac{\Delta(\lambda V_3)}{\Delta(V_3)}\simeq\lambda^{3/4}\exp\!\left[-2\sqrt s\,\bigl(\sqrt\lambda-1\bigr)\right].$$

With $\lambda$ = 1.10 the predicted ratio is 0.502: the splitting is about halved.

**Calculation.** Diagonalising (4) with $V_3$ = 825 cm⁻¹ gives a splitting of 4.48 MHz, a ratio of 0.504.

If the raised barrier belongs to the upper state of a frame vibration and the original barrier to the lower state, (6) gives $\delta$ = −4.41 MHz. The spacing is negative, so AA is the component of highest frequency.

### 2. Both methyl groups deuterated

Assume that deuteration doubles the moment of inertia of a top, halves its $F$ and leaves $V_3$ unchanged.

**Reasoning.** From (3),

$$\frac{\partial\ln\Delta}{\partial\ln F}=\frac14+\sqrt s,$$

which is positive, so a smaller $F$ means a smaller splitting. Halving $F$ doubles $s$, and the new splitting $\Delta_D$ obeys

$$\frac{\Delta_D}{\Delta}\simeq2^{-1/4}\exp\!\left[-2\sqrt s\,\bigl(\sqrt2-1\bigr)\right].$$

The predicted ratio is 0.00133. The three levels remain equally spaced.

The weights change for two reasons. First, $n=3$ gives $a=11$ and $e=8$. Averaged over the two classes, the three levels have weights in the ratio

$$1:\frac{4e}{a}:\frac{4e^2}{a^2},$$

which goes from $1:2:1$ to 1 : 2.91 : 2.12. The triplet becomes lopsided, with AE + EA about twice as strong as AA. Second, $X$ now exchanges a single pair of fermions, the frame protons. Thus $\kappa=-1$, and the class $\eta=-1$ becomes the heavier one.

**Calculation.** Diagonalisation with $F$ = 2.75 cm⁻¹ gives $\Delta_D$ = 12.0 kHz, a ratio of 0.00135. Equation (5) with $n_f=2$ gives these weights.

| Class | AA | EE | AE | EA | (AE + EA)/AA |
|---|---|---|---|---|---|
| $\eta=+1$ | 231 | 704 | 240 | 256 | 2.15 |
| $\eta=-1$ | 253 | 704 | 272 | 256 | 2.09 |

### 3. One methyl group deuterated

Let top 2 be $\mathrm{CD_3}$, with the parameters assumed in change 2.

**Reasoning.** The energies still add, but the two tops now contribute different amounts, and $X$ is no longer a symmetry. EE divides into $(\pm1,0)$, which stays at $\Delta$, and $(0,\pm1)$, which drops to $\Delta_D$. The highest level drops from $2\Delta$ to $\Delta+\Delta_D$. Since $\Delta_D\ll\Delta$, the three equally spaced levels turn into two narrow doublets a distance $\Delta$ apart. The total width is multiplied by $(1+\Delta_D/\Delta)/2$, for which the estimate of change 2 gives 0.5007.

Without $X$ there is no exchange condition, and the distinction between the parity classes disappears. Each weight is the product of the spin counts of the two tops and the four spin states of the frame. A $\mathrm{CH_3}$ top has as many A as E spin states, $a=2e$, so the two doublets carry equal weight.

**Calculation.** The subscripts H and D mark the spin counts of the two tops.

| $(\sigma_1,\sigma_2)$ | Energy | Frequency (MHz) | Weight formula | Weight |
|---|---|---|---|---|
| $(0,0)$ | $0$ | 0 | $4a_Ha_D$ | 176 |
| $(0,\pm1)$ | $\Delta_D$ | 0.0120 | $8a_He_D$ | 256 |
| $(\pm1,0)$ | $\Delta$ | 8.887 | $8e_Ha_D$ | 176 |
| both nonzero | $\Delta+\Delta_D$ | 8.899 | $16e_He_D$ | 256 |

The total width is multiplied by 0.5007. The weights add up to $2^5\,3^3$, the number of spin states of five protons and three deuterons.

### 4. Other nuclei in the frame

Assume that $F$ and $V_3$ keep their values, so that the torsional energies do not move.

**Reasoning.** Both replacements remove one pair of fermions from the exchange and leave the three pairs in the tops. Hence $\kappa$ changes from $+1$ to $-1$, and the alternation between the classes reverses. Its size is measured by the contrast of the AA weights, for which (5) gives

$$C=\frac{w_{AA}(\eta=+1)-w_{AA}(\eta=-1)}{w_{AA}(\eta=+1)+w_{AA}(\eta=-1)}=\frac{\kappa}{a\,n_f}.$$

For $\mathrm{CH_2}$ the contrast is $+1/8$. For $\mathrm{CD_2}$, with $n_f=3$, it reverses and weakens to $-1/12$. A spinless atom on the axis contributes one spin state, symmetric under $X$, and is described by $n_f=1$. The contrast then reverses and doubles to $-1/4$. The outer lines of the triplet remain equal in both cases, because their equality rests on $a=2e$.

**Calculation.** Equation (5) with $a=4$, $e=2$ and $\kappa=-1$ gives these weights.

| Frame group | Class | AA | EE | AE | EA |
|---|---|---|---|---|---|
| $\mathrm{CD_2}$ | $\eta=+1$ | 66 | 144 | 30 | 36 |
| $\mathrm{CD_2}$ | $\eta=-1$ | 78 | 144 | 42 | 36 |
| O | $\eta=+1$ | 6 | 16 | 2 | 4 |
| O | $\eta=-1$ | 10 | 16 | 6 | 4 |

The last two rows are the weights of two $\mathrm{CH_3}$ tops on their own. The isobutene weights can be rebuilt from them. The extra proton pair has one antisymmetric spin state, which supplies the extra minus sign itself and leaves the condition on the tops unchanged. It also has three symmetric spin states, which reverse that condition. Species by species, therefore,

$$w_{\mathrm{CH_2}}(\eta)=w_{\mathrm O}(\eta)+3\,w_{\mathrm O}(-\eta),$$

in agreement with the table of part A.

### 5. Both tops excited

**Reasoning.** The level $v_1=v_2=1$ again has nine product states, at $0$, $\Delta_1$ and $2\Delta_1$ relative to its AA sublevel. Equation (2) gives

$$\frac{\Delta_1}{\Delta}\simeq-8\sqrt s,$$

which is −62.3 here. The pattern is therefore much wider and is inverted, with AA on top and AE and EA at the bottom. The products with $\sigma_1=\sigma_2$ are still symmetric under $X$, because both tops have the same $v$. The counting that led to (5) applies unchanged, and so do the weights of part A.

**Calculation.** The second eigenvalues of (4) for $\sigma=0$ and $\sigma=1$ give $\Delta_1$ = −459 MHz, a ratio $\Delta_1/\Delta$ of −51.6. EE lies 459 MHz below AA, and AE and EA lie 918 MHz below it. The predicted sign is confirmed. The leading asymptotic term overestimates the magnitude of the ratio by 21 %.

### 6. Coupled tops

Add to (1) the term

$$H_{12}=2F'p_1p_2,$$

with the assumed value $F'$ = 0.2 cm⁻¹.

**Reasoning.** This term is unchanged by all four generators of $G_{36}$. The four species and their weights therefore survive, but the energies need no longer add, and AE can separate from EA.

The coupling conserves $\sigma_1$ and $\sigma_2$. To first order in $F'$ it shifts each sublevel by $2F'\langle p\rangle_{\sigma_1}\langle p\rangle_{\sigma_2}$. If $\sigma$ is treated as a continuous parameter in (4), the Hellmann–Feynman theorem gives $\partial\varepsilon_0/\partial\sigma=2F\langle p\rangle_\sigma$. By (2), the ground band is $\varepsilon_0(\sigma)=\bar\varepsilon_0-(2\Delta/3)\cos(2\pi\sigma/3)$, so

$$\langle p\rangle_0=0,\qquad \langle p\rangle_{\pm1}=\pm\frac{\pi\Delta}{3\sqrt3\,F}.$$

AA and EE have no first-order shift. The two mean momenta have the same sign in AE and opposite signs in EA. For positive $F'$, AE rises and EA falls by the same amount:

$$E_{AE}-E_{EA}\simeq\frac{4\pi^2}{27}\,\frac{F'\Delta^2}{F^2}. \tag{7}$$

This is quadratic in the small ratio $\Delta/F$. It predicts a separation of 25 Hz, which is 2.9 × 10⁻⁶ times $\Delta$.

The substitution $\alpha_2\to-\alpha_2$ reverses both $F'$ and $\sigma_2$. It interchanges AE with EA and maps AA and EE onto themselves. The separation $E_{AE}-E_{EA}$ is consequently odd in $F'$, while the spacing $E_{EE}-E_{AA}$ is even in $F'$ and has no linear response.

**Calculation.** The full Hamiltonian is diagonalised for each species in the product basis $e^{i(m_1\alpha_1+m_2\alpha_2)}$ with $|m_1|,|m_2|\le20$. In this basis $H_{12}$ adds $2F'm_1m_2$ to the diagonal elements. The result for $E_{AE}-E_{EA}$ is 26 Hz, with AE above EA as (7) predicts.

The spacing $E_{EE}-E_{AA}$ changes by -0.8 % from its uncoupled value in the same basis. The mean of AE and EA lies above AA by twice the new spacing, to within one part in a thousand. This coupling thus rescales the three equally spaced levels slightly and divides the highest into a close pair. The weights of that pair, AE : EA, are 20 : 16 for $\eta=+1$ and 12 : 16 for $\eta=-1$, so the upper member is the heavier one in the first class and the lighter one in the second.